# The s character of oxygen bonding hybrids in Si-O-Si bridges

**Problem.** In a silica network each oxygen atom bridges two silicon atoms. Describe its two bonds by two equivalent hybrids of the oxygen 2s and 2p orbitals, each pointing along its own bond. The hybrids are normalized and orthogonal to each other. Find their s character when the Si-O-Si angle $\theta$ is 120°, 144° and 180°.

The s character $s$ is the weight of 2s in a hybrid, that is, the square of its 2s coefficient. "Equivalent" means that both hybrids have the same $s$ and the same relative sign of their s and p parts.

## A tempting solution

Two of the angles belong to familiar hybrids. At 120° the hybrids are sp², with one part s to two parts p, so $s=1/3$. At 180° they are sp, with equal parts, so $s=1/2$. The angle 144° lies a fraction

$$
\frac{144-120}{180-120}=0.4
$$

of the way from the first to the second. The s character should therefore be

$$
s=\frac13+0.4\left(\frac12-\frac13\right)=\frac13+\frac{0.4}{6}=0.40 .
$$

The answers would be 33.3 %, 40 % and 50 %.

## Where it fails

The two end values are right. The middle one rests on the assumption that $s$ grows linearly with the angle, and nothing in the problem says so. The condition that was given, orthogonality, has not been used at 144°.

To see whether 40 % satisfies it, we need the overlap of two such hybrids. Let $\mathbf n_1$ and $\mathbf n_2$ be unit vectors from oxygen towards the two silicon atoms, so that $\mathbf n_1\cdot\mathbf n_2=\cos\theta$. A p orbital pointing along $\mathbf n_i$ is

$$
|p_i\rangle=n_{ix}|p_x\rangle+n_{iy}|p_y\rangle+n_{iz}|p_z\rangle ,
$$

because p orbitals combine like the components of a vector. The hybrids are

$$
|h_i\rangle=\sqrt{s}\,|2s\rangle+\sqrt{1-s}\,|p_i\rangle ,\qquad i=1,2 .
$$

The square roots appear because $s$ is a weight, and the two weights add up to one. With both coefficients positive, and at a distance where both radial functions are positive, the hybrid has the form $A+B\cos\chi$ with $A,B>0$, where $\chi$ is the angle from $\mathbf n_i$. Its magnitude is largest at $\chi=0$, so the large lobe does point along the bond.

Multiplying out the overlap gives four terms:

$$
\langle h_1|h_2\rangle=s\langle 2s|2s\rangle+\sqrt{s(1-s)}\,\big(\langle 2s|p_2\rangle+\langle p_1|2s\rangle\big)+(1-s)\langle p_1|p_2\rangle .
$$

- The first bracket is 1, by normalization.
- The two mixed terms vanish. The 2s orbital is even under inversion through the oxygen nucleus and a p orbital is odd, so their product integrates to zero.
- In the last term, $p_x$, $p_y$ and $p_z$ are orthonormal, so only products of equal components survive:

$$
\langle p_1|p_2\rangle=n_{1x}n_{2x}+n_{1y}n_{2y}+n_{1z}n_{2z}=\cos\theta .
$$

Therefore

$$
\langle h_1|h_2\rangle=s+(1-s)\cos\theta . \tag{1}
$$

For the interpolated value at 144°, where $\cos\theta=-0.8090$, this is

$$
0.40+0.60\times(-0.8090)=-0.085 ,
$$

which is not zero. Hybrids with 40 % s character are orthogonal when $\cos\theta=-0.40/0.60$, at about 132°. The interpolation has assigned to 144° the hybrids of a more strongly bent bridge.

## The right solution

Set the overlap (1) to zero and collect the terms in $s$:

$$
s+\cos\theta-s\cos\theta=0
\quad\Rightarrow\quad
s(1-\cos\theta)=-\cos\theta ,
$$

$$
\boxed{\,s=\frac{-\cos\theta}{1-\cos\theta}=\frac{\cos\theta}{\cos\theta-1}\,} \tag{2}
$$

The radial shapes of 2s and 2p have dropped out, since they entered through normalization alone. A numerical integration in space with different Slater exponents, 2.5 bohr⁻¹ for 2s and 2.0 bohr⁻¹ for 2p, puts the zero of the overlap at the $s$ of equation (2) for all three angles, to within $10^{-9}$.

**120°.** Here $\cos\theta=-1/2$, and

$$
s=\frac{1/2}{3/2}=\frac13=33.3\ \% .
$$

**144°.** Here $\cos\theta=-x$ with $x=\cos36^\circ$. To find $x$, use $\cos108^\circ=-\cos72^\circ$ and write both sides in terms of $x$ by the triple- and double-angle formulas:

$$
4x^3-3x=-(2x^2-1)
\quad\Rightarrow\quad
(x+1)(4x^2-2x-1)=0 .
$$

Since $x$ is positive, $x=(1+\sqrt5)/4=0.8090$. Then

$$
s=\frac{x}{1+x}=\frac{1+\sqrt5}{5+\sqrt5}=\frac{1+\sqrt5}{\sqrt5\,(\sqrt5+1)}=\frac{1}{\sqrt5}=44.7\ \% .
$$

**180°.** Here $\cos\theta=-1$, and

$$
s=\frac{1}{2}=50\ \% .
$$

The ratio of p to s weight follows from $s(1-\cos\theta)=-\cos\theta$ and $1-s=1/(1-\cos\theta)$:

$$
\frac{1-s}{s}=-\frac{1}{\cos\theta} .
$$

It equals 2, 1.24 and 1 at the three angles. The first and last are the sp² and sp hybrids used above; the middle one is an sp$^{1.24}$ hybrid.

## Why interpolation gives too little

Differentiate (2), first with respect to $c=\cos\theta$:

$$
\frac{ds}{dc}=\frac{(c-1)-c}{(c-1)^2}=-\frac{1}{(1-c)^2} .
$$

With $dc/d\theta=-\sin\theta$ and $\theta$ in radians,

$$
\frac{ds}{d\theta}=\frac{\sin\theta}{(1-\cos\theta)^2} . \tag{3}
$$

This is positive between 90° and 180°, so opening the bridge raises the s character. A second differentiation gives

$$
\frac{d^2s}{d\theta^2}=\frac{\cos\theta}{(1-\cos\theta)^2}-\frac{2\sin^2\theta}{(1-\cos\theta)^3} .
$$

For $90^\circ<\theta\le180^\circ$ the first term is negative and the second does not raise the sum. The curve $s(\theta)$ is therefore concave, and a straight line drawn between two of its points lies below it. At 144° the shortfall is $44.7-40.0=4.7$ percentage points.

## The range of angles and the lone pairs

A weight must lie between 0 and 1. Equation (2) meets this condition for $\cos\theta\le0$, that is, for angles from 90° to 180°. At 90° it gives $s=0$: two pure p orbitals at right angles are already orthogonal. Below 90° both terms of (1) favour a positive overlap, and no choice of $s$ removes it. At 80°, for example, the smallest overlap is $\cos80^\circ=0.174$, reached at $s=0$. A bridge with a smaller angle than 90° would need hybrids that do not follow the bond lines, or a different set of orbitals.

Oxygen has four valence orbitals, and two remain for the lone pairs. One can be chosen as the p orbital perpendicular to the Si-O-Si plane, which is orthogonal to both hybrids and has no s character. The other lies in the plane. Let $z$ be the bisector of the bridge angle, pointing towards the silicon side, and write

$$
|\ell\rangle=a|2s\rangle-b|p_z\rangle ,\qquad a^2+b^2=1 .
$$

Each bond makes an angle $\theta/2$ with $z$, so orthogonality to either hybrid requires

$$
a\sqrt{s}=b\sqrt{1-s}\,\cos\frac{\theta}{2} .
$$

Square this, and insert $(1-s)/s=-1/\cos\theta$ for $\theta>90^\circ$:

$$
\frac{a^2}{b^2}=-\frac{\cos^2(\theta/2)}{\cos\theta}
\quad\Rightarrow\quad
a^2=\frac{\cos^2(\theta/2)}{\cos^2(\theta/2)-\cos\theta} .
$$

Since $\cos\theta=\cos^2(\theta/2)-\sin^2(\theta/2)$, the denominator is $\sin^2(\theta/2)$, and

$$
a^2=\cot^2\frac{\theta}{2}=\frac{1+\cos\theta}{1-\cos\theta}=1-2s .
$$

The last equality follows from (2), and it expresses a simple count: the four orbitals together contain one 2s orbital, of which the bonds use $2s$. The lone pairs keep 33.3 % at 120°, 10.6 % at 144° and nothing at 180°, where both are pure p. The tetrahedral angle, with $\cos\theta=-1/3$, gives $s=1/4$ and leaves $1/2$ for the lone pairs, as sp³ hybridization requires.

## Real bridges

In amorphous silica the bridge angles are spread over a broad range, centred roughly between 140° and 150°. Thus 144° is a typical value, while 120° and 180° lie far out in the distribution. With a rough spread of 12° to either side of 144°, equation (2) gives 40.1 % at 132° and 47.7 % at 156°. The slope at 144° is 0.31 percentage points per degree, and the unequal steps of 4.6 and 3.0 points reflect the concavity found above.

The model assumes that the hybrids follow the bonds and are orthogonal on oxygen alone. Neither need hold in a molecule. In a description by orthogonal localized orbitals, it is the complete bond orbitals that are orthogonal. They also have parts on silicon, and a small overlap of the oxygen parts can be cancelled by the rest. The size of these effects can be estimated for disiloxane, H₃Si-O-SiH₃, treated by Hartree-Fock theory in the def2-SVP basis. The Si-O length is held at 0.163 nm and the Si-H length at 0.148 nm while the angle changes. The occupied valence orbitals are localized by the Pipek-Mezey criterion in intrinsic atomic orbitals, with the core orbitals left out, and the oxygen 2s and 2p part of each Si-O orbital is normalized and analysed:

| Bridge angle | $s$, model | $s$, disiloxane | Angle between hybrids | Overlap |
|---|---|---|---|---|
| 120° | 33.3 % | 39.0 % | 133.0° | −0.027 |
| 144° | 44.7 % | 45.1 % | 147.7° | −0.013 |
| 180° | 50.0 % | 49.7 % | 180.0° | −0.005 |

Equation (1) separates the two effects if $\theta$ is replaced by the angle $\omega$ between the hybrids and the overlap $\delta$ is kept:

$$
s=\frac{\delta-\cos\omega}{1-\cos\omega} .
$$

At the 120° bridge, $\omega=133.0^\circ$ alone would raise $s$ from 33.3 % to 40.5 %; the negative overlap then lowers it by 1.6 points, to 39 %. In this analysis the main fault of the model there is the assumed direction: the hybrids open wider than the bonds. At 144° the two corrections are about $+1.1$ and $-0.7$ points, so in this analysis the close agreement is partly a cancellation. The split is sensitive to the localization: if fourth powers of the atomic populations are maximized instead of squares, the hybrids at 144° enclose 144.5° in the same basis and 143.6° in the larger def2-TZVP basis, $s$ drops by about one point, and the correction for direction nearly vanishes.

About 79 % of each Si-O orbital lies on oxygen at all three angles. This share describes the polarity of the bond and should not be confused with $s$, which describes the composition of the oxygen part. The disiloxane values leave out electron correlation, relaxation of the bond lengths and the surrounding network, and they depend strongly on the chosen localization, since $s$ is not an observable. Foster-Boys localization of the same wavefunction at 144° gives $s\approx24$ % and hybrids about 108° apart, some 20 points below equation (2). The basis matters less: with the Pipek-Mezey criterion, going from def2-SVP to def2-TZVP at 120° and 144° shifts $s$ by up to 0.2 points, the angle between the hybrids by up to 0.7°, their overlap by about 0.002 and the oxygen share by about one point. For this molecule, and for the Pipek-Mezey criterion with squared populations only, the disiloxane values indicate that equation (2) is good to about a percentage point at 144° and 180°, and is about 5.5 points too low at 120°. The numerical output below lists the main values, with those for disiloxane in the def2-SVP basis.

## Table of computed values

```
Slater exponents in test: 2s 2.5, 2p 2.0 1/bohr
Angle 120 deg: cos = -0.5000, s character = 33.33 %
  coefficients: 2s 0.5774, 2p 0.8165
  p-to-s weight ratio = 2.0000
  s left for both lone pairs together = 33.33 %
Angle 144 deg: cos = -0.8090, s character = 44.72 %
  coefficients: 2s 0.6687, 2p 0.7435
  p-to-s weight ratio = 1.2361
  s left for both lone pairs together = 10.56 %
Angle 180 deg: cos = -1.0000, s character = 50.00 %
  coefficients: 2s 0.7071, 2p 0.7071
  p-to-s weight ratio = 1.0000
  s left for both lone pairs together = 0.00 %
Smallest possible overlap at 80 deg = 0.1736
Slope at 144 deg = 0.313 percentage points per deg
Rough angle spread taken for silica = 12 deg each way
  s character at 132 deg = 40.09 %
  s character at 156 deg = 47.74 %
Disiloxane, Hartree-Fock/def2-SVP, oxygen part of Si-O orbitals
  Si-O = 0.163 nm, Si-H = 0.148 nm
  120 deg: s character = 39.0 %, model differs by -5.6 points
    angle between hybrids = 133.0 deg, overlap = -0.027
    oxygen share of bond orbital = 78.6 %
  144 deg: s character = 45.1 %, model differs by -0.4 points
    angle between hybrids = 147.7 deg, overlap = -0.013
    oxygen share of bond orbital = 79.0 %
  180 deg: s character = 49.7 %, model differs by +0.3 points
    angle between hybrids = 180.0 deg, overlap = -0.005
    oxygen share of bond orbital = 79.4 %
```
